# Write-error tail of a perpendicular magnetic bit with an initial tilt: a numerical check

```python
"""
Result under test: for a perpendicular macrospin written by spin torque, with no
noise during the pulse, an initial tilt b (sine of the mean polar angle, made by a
transverse field that vanishes at pulse onset) multiplies the long-pulse write
error rate (WER) by exp(-Delta b^2), times a curvature factor near sqrt(1-b^2).

Symbols: Delta = energy barrier / kT, b = transverse field / anisotropy field,
i = overdrive = current / critical current, alpha = damping,
omega = gyromagnetic ratio * anisotropy field, tau = (1+alpha^2)/(alpha omega),
theta_c = critical cone angle: starts inside it have not switched at pulse end.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags, identity
from scipy.sparse.linalg import splu
from scipy.special import i0, i0e

# ---------- example inputs: rough typical CoFeB/MgO free layer ----------
diameter, thickness = 30e-9, 1.6e-9
Ms, field_k, alpha = 1.0e6, 0.400, 0.01      # A/m, T, dimensionless
temperature, field_x = 300.0, 0.100          # K, T
overdrive, pulse = 3.0, 6.0e-9               # dimensionless, s
spin_eff, res_area = 0.6, 5e-12              # dimensionless, ohm m^2
exchange, hold, hot = 1.5e-11, 10e-9, 358.0  # J/m, s, K

gamma = const.physical_constants['electron gyromag. ratio'][0]
volume = np.pi * diameter**2 / 4 * thickness
barrier = 0.5 * Ms * field_k * volume
Delta = barrier / (const.k * temperature)
b = field_x / field_k
omega = gamma * field_k
tau = (1 + alpha**2) / (alpha * omega)


def llg(T, m, i, hx):
    """Landau-Lifshitz motion with spin torque toward -z; T = omega * time."""
    x, y, z = m
    h = hx(T)
    gx, gz = h, z - i
    dot = x * gx + z * gz
    n2 = x * x + y * y + z * z
    pre = 1 / (1 + alpha**2)
    return [pre * (-y * z + alpha * (gx * n2 - x * dot)),
            pre * (-(z * h - x * z) - alpha * y * dot),
            pre * (y * h + alpha * (gz * n2 - z * dot))]


def no_field(T):
    return 0.0


def cone_from_motion(times, i):
    """Critical cone angle: run the motion backward from the equator."""
    T = omega * np.array(times)
    sol = solve_ivp(lambda s, m: [-v for v in llg(s, m, i, no_field)],
                    (0, T[-1]), [1.0, 0.0, 0.0], method='DOP853',
                    t_eval=T, rtol=1e-10, atol=1e-13)
    assert sol.success
    return np.arctan2(np.hypot(sol.y[0], sol.y[1]), sol.y[2])


nodes, weights = np.polynomial.legendre.leggauss(300)
phi = 2 * np.pi * np.arange(128) / 128


def boltzmann_mass(d, tilt, theta_max):
    """Integral of the Boltzmann factor over the cone theta < theta_max."""
    th = 0.5 * theta_max * (nodes + 1)
    mx = np.sin(th)[:, None] * np.cos(phi)[None, :]
    mz = np.cos(th)[:, None]
    dens = np.exp(-d * (1 - mz**2) + 2 * d * tilt * mx - d * tilt**2)
    ring = dens.mean(axis=1) * 2 * np.pi * np.sin(th)
    return 0.5 * theta_max * np.sum(weights * ring)


def wer(d, tilt, theta_c):
    return boltzmann_mass(d, tilt, theta_c) / boltzmann_mass(d, tilt, np.pi / 2)


# ---------- critical cone and error rates without noise ----------
saved = tau * (Delta * b**2 - 0.5 * np.log(1 - b**2)) / (2 * (overdrive - 1))
times = [1e-9, 2e-9, 3e-9, 4e-9, pulse - saved, pulse]
assert np.all(np.diff(times) > 0)
cones = cone_from_motion(times, overdrive)


def cone_formula(t, i):
    c = 2**(2 * i / (i + 1)) * ((i - 1) / i)**(2 / (i + 1))
    return c, np.sqrt(c * np.exp(-2 * (i - 1) * t / tau))


C_i, cone_law = cone_formula(pulse, overdrive)
assert abs(cones[-1] / cone_law - 1) < 1e-3
cone_other = cone_from_motion([4e-9], 5.0)[0]
assert abs(cone_other / cone_formula(4e-9, 5.0)[1] - 1) < 1e-3

wer_0 = wer(Delta, 0.0, cones[-1])
wer_b = wer(Delta, b, cones[-1])
# Corrections to the untilted prefactor are of relative order 1/Delta.
assert abs(wer_0 / (Delta * cone_law**2) - 1) < 2 / Delta

# Ratio in the tail, over several barriers and tilts.
worst = 0.0
for d in (40.0, 60.0, 80.0):
    for tilt in (0.05, 0.1, 0.2, 0.3):
        ratio = wer(d, tilt, 1e-4) / wer(d, 0.0, 1e-4)
        dev = np.log(ratio) + d * tilt**2 - 0.5 * np.log(1 - tilt**2)
        worst = max(worst, abs(dev))
assert worst < 0.006      # remaining terms are of order tilt^2 / Delta

# Two-sided bound at every pulse length, including short pulses.
z_ratio = (boltzmann_mass(Delta, 0.0, np.pi / 2)
           / boltzmann_mass(Delta, b, np.pi / 2))
assert abs(z_ratio / np.sqrt(1 - b**2) - 1) < 0.005
limit = np.exp(-Delta * b**2) * z_ratio
ratios = np.array([wer(Delta, b, c) / wer(Delta, 0.0, c) for c in cones])
upper = limit * i0(2 * Delta * b * np.sin(cones))
assert np.all(ratios >= limit * (1 - 1e-9))
assert np.all(ratios <= upper * (1 + 1e-9))
assert abs(ratios[-1] / limit - 1) < 1e-3

# The shortened pulse with tilt gives the error rate of the full pulse without.
wer_short = wer(Delta, b, cones[-2])
assert abs(wer_short / wer_0 - 1) < 5e-3


# ---------- noise during the pulse: backward Kolmogorov equation ----------
def noisy_wer(i, duration, tilts, n=1600, steps=4000):
    """WER with thermal noise kept; duration is in units of tau."""
    dth = np.pi / n
    th = (np.arange(n) + 0.5) * dth
    edge = np.sin(np.arange(n + 1) * dth)
    drift = (i - np.cos(th)) * np.sin(th) / (2 * dth)
    diff = 1 / (2 * Delta * np.sin(th) * dth**2)
    low = diff * edge[:-1] - drift
    up = diff * edge[1:] + drift
    low[0] = 0.0
    up[-1] = 0.0
    L = diags([low[1:], -(low + up), up[:-1]], [-1, 0, 1], format='csc')
    g = 1 - 1 / np.sqrt(2)          # L-stable second-order time stepping
    dt = duration / steps
    lu = splu((identity(n, format='csc') - g * dt * L).tocsc())
    v = (th < np.pi / 2).astype(float)
    for _ in range(steps):
        k1 = lu.solve(L @ v)
        k2 = lu.solve(L @ (v + (1 - g) * dt * k1))
        v = v + dt * ((1 - g) * k1 + g * k2)
    s = np.sin(th)
    out = []
    for tilt in tilts:
        p = s * np.exp(-Delta * (s - tilt)**2) * i0e(2 * Delta * tilt * s)
        p = np.where(th < np.pi / 2, p, 0.0)
        out.append(np.sum(p * v) / np.sum(p))
    return out


noisy = {}
for i in (overdrive, 6.0):
    duration = pulse / tau * (overdrive - 1) / (i - 1)
    n0, nb = noisy_wer(i, duration, (0.0, b))
    noisy[i] = (n0, nb)
    # Curvature terms of order b^2 are left out of the linear noise law.
    assert abs(np.log(nb / n0) + Delta * b**2 * (i - 1) / i) < 0.08
    quiet = Delta * cone_formula(duration * tau, i)[1]**2
    # Nonlinear noise terms enter at a few times 1/Delta.
    assert abs(n0 / quiet * i / (i - 1) - 1) < 0.10
noisy_0, noisy_b = noisy[overdrive]

# ---------- other neglected effects ----------
m_eq = [b, 0.0, np.sqrt(1 - b**2)]
ramp_left = {}
for ramp in (20e-12, 100e-12):
    Tr = omega * ramp
    sol = solve_ivp(llg, (0, Tr), m_eq, method='DOP853', rtol=1e-9, atol=1e-12,
                    args=(0.0, lambda T, Tr=Tr: b * (1 - T / Tr)))
    left = np.hypot(sol.y[0, -1], sol.y[1, -1]) / b
    # The linear law omits damping and the tilt dependence of the frequency.
    assert abs(left - abs(np.sin(Tr / 2) / (Tr / 2))) < 0.05
    ramp_left[ramp] = left

sol = solve_ivp(llg, (0, omega * hold), [0.0, 0.0, 1.0], method='DOP853',
                rtol=1e-8, atol=1e-11, args=(0.0, lambda T: b))
unsettled = np.linalg.norm(sol.y[:, -1] - np.array(m_eq)) / b
assert unsettled < 0.01

path = np.linspace(0, np.pi / 2, 20001)
energy = Delta * np.sin(path)**2 - 2 * Delta * b * np.sin(path)
barrier_on = energy[-1] - energy.min()
assert abs(barrier_on / (Delta * (1 - b)**2) - 1) < 1e-5


def cone_opening(current):
    """Rate of change of mz in SI units near the pole, from vector torques."""
    m = np.array([np.sin(1e-3), 0.0, np.cos(1e-3)])
    z = np.array([0.0, 0.0, 1.0])
    damping = -alpha * gamma * field_k * m[2] * np.cross(m, np.cross(m, z))
    spin_rate = const.hbar * spin_eff * current / (2 * const.e)
    torque = spin_rate * gamma / (Ms * volume) * np.cross(m, np.cross(m, z))
    return (damping + torque)[2]


I_c = brentq(cone_opening, 0.0, 1e-3, xtol=1e-14)
assert abs(I_c / (4 * const.e * alpha * barrier / (const.hbar * spin_eff)) - 1) < 1e-5
density = overdrive * I_c / (np.pi * diameter**2 / 4)
wall = np.pi * np.sqrt(exchange / (barrier / volume))
Delta_hot = Delta * temperature / hot

# ---------- printed numbers ----------
print(f"diameter, thickness: {diameter*1e9:.1f}, {thickness*1e9:.1f} nm")
print(f"saturation magnetization: {Ms/1e3:.0f} kA/m")
print(f"anisotropy field, transverse field: {field_k*1e3:.0f}, {field_x*1e3:.0f} mT")
print(f"damping: {alpha:.3f}; temperature: {temperature:.0f} K")
print(f"overdrive i: {overdrive:.1f}; pulse: {pulse*1e9:.1f} ns")
print(f"energy barrier: {barrier/const.e:.3f} eV")
print(f"Delta: {Delta:.2f}")
print(f"tilt b: {b:.3f} (angle {np.degrees(np.arcsin(b)):.2f} deg)")
print(f"precession period: {2*np.pi/omega*1e12:.1f} ps")
print(f"tau: {tau*1e9:.3f} ns")
print(f"cone constant C_i: {C_i:.4f}")
print(f"critical cone, motion: {cones[-1]:.4e} rad")
print(f"critical cone, formula: {cone_law:.4e} rad")
print(f"tail parameter 2 Delta b s_c: {2*Delta*b*np.sin(cones[-1]):.4f}")
print(f"Delta b^2: {Delta*b**2:.3f}")
print(f"exp(-Delta b^2): {np.exp(-Delta*b**2):.5f}")
print(f"Z_0/Z_b: {z_ratio:.5f}; sqrt(1-b^2): {np.sqrt(1-b**2):.5f}")
print(f"limit of WER ratio: {limit:.5f}")
print(f"WER without tilt, no noise: {wer_0:.3e}")
print(f"WER with tilt, no noise: {wer_b:.3e}")
for t, r, u in zip(times, ratios, upper):
    print(f"pulse {t*1e9:.3f} ns: WER ratio {r:.5f}, upper bound {u:.5f}")
print(f"largest log deviation over Delta, b scan: {worst:.5f}")
print(f"pulse time saved: {saved*1e9:.3f} ns")
print(f"WER with tilt, shortened pulse: {wer_short:.3e}")
print(f"WER without tilt, noise kept: {noisy_0:.3e}")
print(f"WER with tilt, noise kept: {noisy_b:.3e}")
for i, (n0, nb) in noisy.items():
    print(f"i={i:.0f}, noise kept: WER ratio {nb/n0:.5f}, -ln {-np.log(nb/n0):.3f}")
    print(f"i={i:.0f}, linear noise law Delta b^2 (i-1)/i: {Delta*b**2*(i-1)/i:.3f}")
for ramp, left in ramp_left.items():
    x = omega * ramp / 2
    print(f"ramp {ramp*1e12:.0f} ps: tilt left/b {left:.3f}, law {abs(np.sin(x)/x):.3f}")
    print(f"ramp {ramp*1e12:.0f} ps: factor exp {np.exp(-Delta*(b*left)**2):.4f}")
print(f"field hold {hold*1e9:.0f} ns: unsettled part of tilt {unsettled:.2e}")
print(f"barrier with field on: {barrier_on:.2f} kT")
print(f"at {hot:.0f} K, same barrier: Delta {Delta_hot:.2f}")
print(f"at {hot:.0f} K: exp(-Delta b^2) {np.exp(-Delta_hot*b**2):.5f}")
print(f"spin efficiency: {spin_eff:.2f}; RA: {res_area*1e12:.1f} ohm um2")
print(f"critical, write current: {I_c*1e6:.1f}, {overdrive*I_c*1e6:.1f} uA")
print(f"write current density: {density/1e10:.2f} MA/cm2")
print(f"junction voltage: {density*res_area:.3f} V")
print(f"exchange stiffness: {exchange*1e12:.1f} pJ/m")
print(f"wall width: {wall*1e9:.1f} nm")
print("all good")
```

Running it gives:

```
diameter, thickness: 30.0, 1.6 nm
saturation magnetization: 1000 kA/m
anisotropy field, transverse field: 400, 100 mT
damping: 0.010; temperature: 300 K
overdrive i: 3.0; pulse: 6.0 ns
energy barrier: 1.412 eV
Delta: 54.61
tilt b: 0.250 (angle 14.48 deg)
precession period: 89.2 ps
tau: 1.420 ns
cone constant C_i: 2.3094
critical cone, motion: 3.2464e-04 rad
critical cone, formula: 3.2464e-04 rad
tail parameter 2 Delta b s_c: 0.0089
Delta b^2: 3.413
exp(-Delta b^2): 0.03294
Z_0/Z_b: 0.96658; sqrt(1-b^2): 0.96825
limit of WER ratio: 0.03184
WER without tilt, no noise: 5.702e-06
WER with tilt, no noise: 1.815e-07
pulse 1.000 ns: WER ratio 0.84386, upper bound 86.79802
pulse 2.000 ns: WER ratio 0.06078, upper bound 0.10299
pulse 3.000 ns: WER ratio 0.03332, upper bound 0.03483
pulse 4.000 ns: WER ratio 0.03192, upper bound 0.03201
pulse 4.777 ns: WER ratio 0.03185, upper bound 0.03186
pulse 6.000 ns: WER ratio 0.03184, upper bound 0.03184
largest log deviation over Delta, b scan: 0.00369
pulse time saved: 1.223 ns
WER with tilt, shortened pulse: 5.693e-06
WER without tilt, noise kept: 3.820e-06
WER with tilt, noise kept: 3.772e-07
i=3, noise kept: WER ratio 0.09873, -ln 2.315
i=3, linear noise law Delta b^2 (i-1)/i: 2.275
i=6, noise kept: WER ratio 0.05615, -ln 2.880
i=6, linear noise law Delta b^2 (i-1)/i: 2.844
ramp 20 ps: tilt left/b 0.918, law 0.919
ramp 20 ps: factor exp 0.0564
ramp 100 ps: tilt left/b 0.093, law 0.105
ramp 100 ps: factor exp 0.9709
field hold 10 ns: unsettled part of tilt 1.13e-03
barrier with field on: 30.72 kT
at 358 K, same barrier: Delta 45.76
at 358 K: exp(-Delta b^2) 0.05726
spin efficiency: 0.60; RA: 5.0 ohm um2
critical, write current: 22.9, 68.7 uA
write current density: 9.72 MA/cm2
junction voltage: 0.486 V
exchange stiffness: 15.0 pJ/m
wall width: 27.2 nm
all good
```
